# Where the gap is smallest in an inverted two-band model: test program

```python
"""Result under test: for E = +/- sqrt((M - B k^2)^2 + A^2 k^2), M, B > 0,
the smallest gap is 2M at k = 0 if 2MB <= A^2; otherwise it is
(|A|/B) sqrt(4MB - A^2) on the ring k0^2 = (2MB - A^2)/(2B^2).
M: half the gap at k = 0; B: inverse-mass coefficient; A: interband coupling;
D: electron-hole asymmetry; alpha: Rashba coefficient of the electron states.
Example units: eV and nm. The model gaps are checked by diagonalization."""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.special import expit, k1


def two_band_energies(k, angle, M, B, A):
    mass_term = M - B * k**2
    coupling = A * k * np.exp(1j * angle)
    H = np.array([[mass_term, coupling], [np.conj(coupling), -mass_term]])
    return np.linalg.eigvalsh(H)


def diagonalized_gap(k, angle, M, B, A):
    low, high = two_band_energies(k, angle, M, B, A)
    return high - low


def search_minimum(M, B, A, angle):
    """Global grid search in k followed by local refinement."""
    grid = np.linspace(0, 3 * np.sqrt(M / B), 601)
    gaps = [diagonalized_gap(k, angle, M, B, A) for k in grid]
    i = int(np.argmin(gaps))
    bounds = (grid[max(i - 1, 0)], grid[min(i + 1, len(grid) - 1)])
    best = minimize_scalar(diagonalized_gap, bounds=bounds, method="bounded",
                           args=(angle, M, B, A), options={"xatol": 1e-10})
    return best.x, best.fun


def predicted_minimum(M, B, A):
    if 2 * M * B <= A**2:
        return 0.0, 2 * M
    k_ring = np.sqrt((2 * M * B - A**2) / (2 * B**2))
    return k_ring, abs(A) / B * np.sqrt(4 * M * B - A**2)


# Position and value of the minimum, on both sides of the threshold
cases = [(1, 1, 0.5), (1, 1, -1.2), (0.3, 2, 0.7), (2, 0.5, 1.3),
         (1, 1, 1.40), (1, 1, 1.43), (1, 1, 2.5), (0.4, 3, 2.0)]
largest_gap_error = 0.0
for M_t, B_t, A_t in cases:
    k_pred, gap_pred = predicted_minimum(M_t, B_t, A_t)
    for angle in (0.0, 1.1):
        k_num, gap_num = search_minimum(M_t, B_t, A_t, angle)
        assert abs(k_num - k_pred) < 1e-4
        assert abs(gap_num - gap_pred) < 1e-8
        largest_gap_error = max(largest_gap_error, abs(gap_num - gap_pred))
    # Curvature of the upper band at k = 0 by finite differences
    h = 1e-3
    centre = two_band_energies(0.0, 0.0, M_t, B_t, A_t)[1]
    side = two_band_energies(h, 0.0, M_t, B_t, A_t)[1]
    curvature = 2 * (side - centre) / h**2
    assert abs(curvature - (A_t**2 - 2 * M_t * B_t) / M_t) < 1e-3

# Quartic band bottom at threshold: doubling k multiplies E - M by about 16
rise = [two_band_energies(k, 0.0, 1, 1, np.sqrt(2))[1] - 1 for k in (0.05, 0.1)]
assert abs(rise[1] / rise[0] - 16) < 0.01

# Example: rough typical values for an inverted InAs/GaSb double well
M, A = 0.010, 0.04
mass_e, mass_h = 0.04, 0.09
alpha_rough, permittivity = 0.01, 15.0
hbar2_over_2m0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # eV nm^2


def mass_coefficients(m_electron, m_hole):
    inv_e, inv_h = hbar2_over_2m0 / m_electron, hbar2_over_2m0 / m_hole
    return (inv_e + inv_h) / 2, (inv_e - inv_h) / 2


B, D = mass_coefficients(mass_e, mass_h)
k0, gap_min = predicted_minimum(M, B, A)
k0_num, gap_num = search_minimum(M, B, A, 0.3)
assert abs(k0_num - k0) < 1e-5 and abs(gap_num - gap_min) < 1e-9
k_cross = np.sqrt(M / B)
gap_cross = diagonalized_gap(k_cross, 0.0, M, B, A)
assert abs(gap_cross - 2 * abs(A) * np.sqrt(M / B)) < 1e-12
assert gap_cross > gap_num

k_grid = np.linspace(0, 0.4, 8001)


def four_band_energies(k, angle, B_val, D_val, alpha):
    """Basis: electron up, hole up, electron down, hole down."""
    k = np.asarray(k, dtype=float)
    k_plus = k * np.exp(1j * angle)
    k_minus = np.conj(k_plus)
    H = np.zeros((len(k), 4, 4), dtype=complex)
    for row, sign in enumerate((-1, 1, -1, 1)):
        H[:, row, row] = D_val * k**2 + sign * (M - B_val * k**2)
    for row, col, value in ((0, 1, A * k_plus), (2, 3, -A * k_minus),
                            (0, 2, 1j * alpha * k_minus)):
        H[:, row, col] = value
        H[:, col, row] = np.conj(value)
    return np.linalg.eigvalsh(H)


def band_edges(B_val, D_val, alpha):
    bands = four_band_energies(k_grid, 0.0, B_val, D_val, alpha)
    return bands[:, 1].max(), bands[:, 2].min()


def fundamental_gap(directions, alpha):
    """Smallest upper energy minus largest lower energy over directions."""
    edges = [band_edges(b, d, alpha) for b, d in directions]
    return min(e[1] for e in edges) - max(e[0] for e in edges)


# The isotropic four-band spectrum must not depend on direction
sample_k = np.array([0.03, 0.1, 0.2])
spectra = [four_band_energies(sample_k, a, B, D, alpha_rough) for a in (0, 0.8)]
assert np.allclose(spectra[0], spectra[1], atol=1e-12)
assert abs(fundamental_gap([(B, 0.0)], 0.0) - gap_min) < 1e-7

# Unequal masses: indirect gap against the completed-square result
gap_asym = fundamental_gap([(B, D)], 0.0)
x_shift = D * (gap_min / 2) / (B * np.sqrt(B**2 - D**2))
assert abs(D) < B and abs(x_shift) < k0**2
gap_asym_formula = gap_min * np.sqrt(1 - (D / B)**2)
assert abs(gap_asym - gap_asym_formula) < 1e-7

warped = [mass_coefficients(mass_e, f * mass_h) for f in (0.8, 1.2)]
gap_warped = fundamental_gap(warped, 0.0)
gap_rashba = fundamental_gap([(B, 0.0)], alpha_rough)
gap_all = fundamental_gap(warped, alpha_rough)

# Thermal electron density, two spin states, chemical potential at midgap
kB = const.k / const.e
x_grid = np.linspace(0, 1.0, 200001)
energy_x = np.sqrt((M - B * x_grid)**2 + A**2 * x_grid)


def thermal_density(T):
    occupation = expit(-energy_x / (kB * T))
    dx = x_grid[1] - x_grid[0]
    integral = dx * (occupation.sum() - (occupation[0] + occupation[-1]) / 2)
    return integral / (2 * np.pi) * 1e14  # cm^-2


E0 = gap_min / 2
density_bessel = E0 * k1(E0 / (kB * 4)) / (np.pi * B) * 1e14
assert abs(thermal_density(4) / density_bessel - 1) < 1e-3
density_cross = k_cross**2 / (2 * np.pi) * 1e14
coulomb = const.e / (4 * np.pi * const.epsilon_0 * permittivity) * k0 * 1e9

print(f"largest gap error in test cases: {largest_gap_error:.1e} (model units)")
print("Inputs (rough, InAs/GaSb double well)")
print(f"M = {M*1e3:.1f} meV")
print(f"A = {A:.3f} eV nm")
print(f"electron mass = {mass_e:.3f} m0")
print(f"hole mass = {mass_h:.3f} m0")
print(f"hbar^2/(2 m0) = {hbar2_over_2m0:.5f} eV nm^2")
print(f"B = {B:.4f} eV nm^2")
print("Minimum gap")
print(f"2MB = {2*M*B:.6f} eV^2 nm^2")
print(f"A^2 = {A**2:.6f} eV^2 nm^2")
print(f"threshold M = A^2/(2B) = {A**2/(2*B)*1e3:.3f} meV")
print(f"k0^2 = {k0**2:.6f} nm^-2")
print(f"k0 = {k0:.4f} nm^-1")
print(f"k0 by diagonalization = {k0_num:.4f} nm^-1")
print(f"level-crossing kc = {k_cross:.4f} nm^-1")
print(f"gap at k = 0: {diagonalized_gap(0.0, 0.0, M, B, A)*1e3:.3f} meV")
print(f"gap at kc: {gap_cross*1e3:.3f} meV")
print(f"minimum gap, formula: {gap_min*1e3:.3f} meV")
print(f"minimum gap, diagonalization: {gap_num*1e3:.3f} meV")
print(f"minimum gap / kB = {gap_min/kB:.1f} K")
print("Neglected effects")
print(f"D = {D:.4f} eV nm^2")
print(f"D/B = {D/B:.4f} (no unit)")
print(f"indirect gap with D, diagonalization: {gap_asym*1e3:.3f} meV")
print(f"indirect gap with D, formula: {gap_asym_formula*1e3:.3f} meV")
print(f"gap with D and hole mass -/+20 percent: {gap_warped*1e3:.3f} meV")
print(f"Rashba coefficient (rough) = {alpha_rough:.3f} eV nm")
print(f"gap with Rashba term only: {gap_rashba*1e3:.3f} meV")
print(f"gap with D, anisotropy and Rashba: {gap_all*1e3:.3f} meV")
for T in (4, 77):
    print(f"kB T at {T} K = {kB*T*1e3:.3f} meV")
    print(f"thermal electron density at {T} K = {thermal_density(T):.2e} cm^-2")
print(f"density inside crossing ring = {density_cross:.2e} cm^-2")
print(f"relative permittivity (rough) = {permittivity:.0f} (no unit)")
print(f"Coulomb energy at distance 1/k0 = {coulomb*1e3:.2f} meV")
print("verified")
```

Output:

```
largest gap error in test cases: 4.4e-16 (model units)
Inputs (rough, InAs/GaSb double well)
M = 10.0 meV
A = 0.040 eV nm
electron mass = 0.040 m0
hole mass = 0.090 m0
hbar^2/(2 m0) = 0.03810 eV nm^2
B = 0.6879 eV nm^2
Minimum gap
2MB = 0.013758 eV^2 nm^2
A^2 = 0.001600 eV^2 nm^2
threshold M = A^2/(2B) = 1.163 meV
k0^2 = 0.012846 nm^-2
k0 = 0.1133 nm^-1
k0 by diagonalization = 0.1133 nm^-1
level-crossing kc = 0.1206 nm^-1
gap at k = 0: 20.000 meV
gap at kc: 9.645 meV
minimum gap, formula: 9.361 meV
minimum gap, diagonalization: 9.361 meV
minimum gap / kB = 108.6 K
Neglected effects
D = 0.2646 eV nm^2
D/B = 0.3846 (no unit)
indirect gap with D, diagonalization: 8.641 meV
indirect gap with D, formula: 8.641 meV
gap with D and hole mass -/+20 percent: 7.110 meV
Rashba coefficient (rough) = 0.010 eV nm
gap with Rashba term only: 8.227 meV
gap with D, anisotropy and Rashba: 6.363 meV
kB T at 4 K = 0.345 meV
thermal electron density at 4 K = 9.59e+04 cm^-2
kB T at 77 K = 6.635 meV
thermal electron density at 77 K = 1.43e+11 cm^-2
density inside crossing ring = 2.31e+11 cm^-2
relative permittivity (rough) = 15 (no unit)
Coulomb energy at distance 1/k0 = 10.88 meV
verified
```
